# Frozen defect totals and re-equilibrated charge states after cooling

**The argument under review**

The author wants the electron density at 300 K in a lightly doped n-type 4H-SiC drift layer that has been annealed at 2073 K. The layer contains carbon vacancies, which can trap electrons. The author inserts \(T=300\) K into the equilibrium formula for the vacancy density, finds a negligible number, and concludes that every donor electron is free. A footnote offers an alternative for readers who doubt that vacancies disappear on cooling: keep the whole high-temperature defect population, charges included.

Both versions treat "the defect concentration" as one quantity with one relaxation time. It is two. The total number of vacancies changes when atoms move. The division of that total among charge states changes when electrons are captured or emitted. The comment below separates the two and asks what each does during cooling.

**What equilibrium means when the total is fixed**

Let \(N_q\) be the density of vacancies with charge \(qe\), \(N_s\) the density of carbon sites, and \(g_q\) the degeneracy of the charge state. Energies are measured from the valence edge. The neutral vacancy has formation free energy \(G_0=H-TS\), at a fixed carbon chemical potential. Charging it, with electrons exchanged at the Fermi level \(E_F\), costs a further \(\Delta E_q\). The transition level \(\varepsilon(q/q-1)\) is the Fermi level at which the two states have equal energy, so

\[
\Delta E_q-\Delta E_{q-1}=E_F-\varepsilon(q/q-1),\qquad \Delta E_0=0 .
\]

For dilute, non-interacting vacancies, the number of ways of placing them on the sites gives the free energy density

\[
F=\sum_q N_q\left[G_0+\Delta E_q+kT\ln\frac{N_q}{g_qN_s}-kT\right].
\]

Minimize \(F\) with the total \(N=\sum_qN_q\) held fixed, using a multiplier \(\lambda\). The derivative of the logarithmic term supplies \(+kT\), which cancels the last term, and

\[
G_0+\Delta E_q+kT\ln\frac{N_q}{g_qN_s}=\lambda
\quad\Rightarrow\quad
N_q=N_sg_q\,e^{(\lambda-G_0-\Delta E_q)/kT}.
\]

If vacancies can be created and destroyed freely, \(N\) is not constrained and \(\lambda=0\). This is the author's formula. If the total is frozen, \(\lambda\) takes whatever value gives the prescribed \(N\). Dividing \(N_q\) by \(N\) removes it, together with \(G_0\) and \(N_s\):

\[
f_q=\frac{N_q}{N}=\frac{g_q e^{-\Delta E_q/kT}}{\sum_{q'}g_{q'}e^{-\Delta E_{q'}/kT}} .
\]

The formation energy therefore has no direct say in the charge fractions. It acts through the total inherited from high temperature, which also influences \(E_F\).

The Fermi level follows from neutrality. With ionized donors of density \(N_D\) and nondegenerate carriers,

\[
\rho=p-n+N_D+N\langle q\rangle=0,\qquad \langle q\rangle=\sum_q qf_q .
\]

There is one solution. Since \(d\Delta E_q/dE_F=q\), differentiating \(f_q\) gives \(df_q/dE_F=-f_q(q-\langle q\rangle)/kT\). Multiplying by \(q\) and summing gives minus the variance of the charge, divided by \(kT\). The carriers obey \(dn/dE_F=n/kT\) and \(dp/dE_F=-p/kT\), so

\[
\frac{d\rho}{dE_F}=-\frac{n+p+N(\langle q^2\rangle-\langle q\rangle^2)}{kT}<0 .
\]

The charge density falls steadily from positive values at low \(E_F\) to negative values at high \(E_F\), and crosses zero once.

**The population at the anneal temperature**

The model has a gap of 3.25 eV and levels \((2{+}/{+})\), \((+/0)\), \((0/-)\), \((-/2-)\) at 1.7, 1.8, 2.7 and 2.6 eV. The last two are in inverted, or negative-\(U\), order. Charges \(\pm1\) have \(g=2\), the others \(g=1\). Also \(H=4.8\) eV, \(S=5k\), \(N_s=4.8\times10^{22}\) cm\(^{-3}\) and \(N_D=3\times10^{14}\) cm\(^{-3}\).

At 2073 K, \(kT=0.1786\) eV, and the neutral vacancies number

\[
4.8\times10^{22}\,e^{5-4.8/0.1786}=1.5\times10^{13}\ \text{cm}^{-3}.
\]

The electron density is \(4.2\times10^{16}\) cm\(^{-3}\), far above \(N_D\), so the layer is nearly intrinsic, with \(E_F=1.66\) eV. Relative to the neutral state, the singly positive state has weight \(2e^{0.14/0.1786}=4.4\) and the doubly positive state \(e^{0.18/0.1786}=2.7\). The negative states hardly contribute. The total is thus \(1.0+4.4+2.7=8.1\) times the neutral density, or \(N_a=1.24\times10^{14}\) cm\(^{-3}\), and the mean charge is \(+1.21\).

**How much of the total survives cooling**

Copying \(N_a\) to room temperature would repair the author's argument only in part, because vacancies go on disappearing during the first stage of cooling. Take the relaxation law

\[
\frac{dN}{dt}=-\frac{N-N_{\rm eq}(T)}{\tau(T)},\qquad
\tau=\tau_a\exp\left[\frac{E_a}{k}\left(\frac1T-\frac1{T_a}\right)\right],
\]

with \(T_a=2073\) K, \(\tau_a=30\) s and \(E_a=4\) eV. Let \(1/T\) rise linearly in time, with initial cooling rate \(R\). Then \(1/kT=1/kT_a+Rt/(kT_a^2)\), and

\[
\frac1\tau=\frac{e^{-bt}}{\tau_a},\qquad b=\frac{E_aR}{kT_a^2}.
\]

A useful clock is the amount of relaxation still to come,

\[
u(t)=\int_t^\infty\frac{dt'}{\tau}=u_0e^{-bt},\qquad
u_0=\frac1{b\tau_a}=\frac{kT_a^2}{E_aR\tau_a}.
\]

Suppose \(N_{\rm eq}\) is Arrhenius with enthalpy \(H_{\rm eff}\), and put \(r=H_{\rm eff}/E_a\). Then \(N_{\rm eq}=N_ae^{-rbt}=N_a(u/u_0)^r\). Because \(du=-dt/\tau\), the rate equation becomes \(dN/du=N-N_{\rm eq}\), or

\[
\frac{d}{du}\left(Ne^{-u}\right)=-N_{\rm eq}e^{-u}.
\]

Integrating from \(u=0\), the end of cooling, to \(u=u_0\), where \(N=N_a\), gives the frozen total

\[
N_f=N_a\left[e^{-u_0}+u_0^{-r}\gamma(1+r,u_0)\right],\qquad
\gamma(s,x)=\int_0^x u^{s-1}e^{-u}\,du .
\]

The first term counts original vacancies that never relaxed. The second is the memory of equilibrium at intermediate temperatures.

For fast cooling, \(u_0\ll1\), expansion gives \(N_f\simeq N_a[1-ru_0/(1+r)]\): the anneal total is nearly preserved. For slow cooling, \(u_0\gg1\), one finds \(N_f\simeq N_a\Gamma(1+r)u_0^{-r}\), which varies as \(R^r\). If \(-1<r<0\), equilibrium totals rise on cooling, and the frozen total exceeds \(N_a\). Freezing does not by itself imply an excess over the low-temperature equilibrium value.

Here \(H_{\rm eff}\) is the slope \(-d\ln N_{\rm eq}/d(1/kT)\) at \(T_a\). In the intrinsic limit, \(E_F\) is half the gap plus a term proportional to \(T\), which drops out of the slope. What remains is \(H\) plus the average of \(\Delta E_q\) evaluated at \(E_F=1.625\) eV:

\[
H_{\rm eff}\simeq4.8-0.54(0.175)-0.34(0.25)=4.62\ \text{eV}.
\]

The numerical slope is 4.625 eV, so \(r=1.156\). At \(R=1\) K/s,

\[
u_0=\frac{0.1786\times2073}{4\times1\times30}=3.09 .
\]

The formula gives \(N_f=3.39\times10^{13}\) cm\(^{-3}\), 27% of \(N_a\). Of this, \(e^{-3.09}\), or 4.6% of \(N_a\), is the unrelaxed remainder. Direct integration of the rate equation, with the Fermi level recalculated along the way, also gives \(3.39\times10^{13}\) cm\(^{-3}\). At 0.1 K/s the two results differ by about 1% of the integrated value, since \(H_{\rm eff}\) is not quite constant over the longer range of relaxation.

The frozen total at 1 K/s equals the equilibrium total at 1974 K. That effective freezing temperature, about 100 K below the anneal, is a label for the result; relaxation does not stop abruptly there.

**The electron density at 300 K**

Extrapolating \(\tau\) to 300 K gives about \(10^{59}\) s. The extrapolation is long, but even half the activation energy would leave about \(10^{30}\) s. Thermal relaxation therefore leaves the total unchanged while the device is used at this temperature.

With \(N=3.39\times10^{13}\) cm\(^{-3}\), neutrality puts \(E_F\) at 2.960 eV, well above both acceptor levels. The ratio of singly to doubly negative vacancies is

\[
\frac{f_{-1}}{f_{-2}}=2e^{(2.6-2.960)/0.02585}\approx2\times10^{-6}.
\]

Nearly every vacancy holds two extra electrons. Holes are negligible, so

\[
n\simeq N_D-2N=(3.00-0.68)\times10^{14}=2.32\times10^{14}\ \text{cm}^{-3}.
\]

The mean charge has changed from \(+1.21\) to \(-2.00\), although no vacancy was created or removed by this electronic step.

The author's main recipe gives a total of \(10^{-45}\) cm\(^{-3}\) and \(n=3.00\times10^{14}\) cm\(^{-3}\), which is 29% above the correct model value. The footnote's recipe, applied to the same frozen total with the mean charge of the anneal, gives

\[
n=N_D+1.21N=3.41\times10^{14}\ \text{cm}^{-3},
\]

which is 47% too high. It makes the vacancies donors when they should be acceptors.

The multiplier \(\lambda\) measures how far the solid is from full equilibrium. At given \(E_F\), \(\lambda=kT\ln(N/N_{\rm eq})\). A ratio of roughly \(10^{59}\) at 300 K makes it about 3.5 eV per vacancy. This free energy is stored because the atoms cannot move, while the electrons are in equilibrium.

In this model, cooling history now enters an electrical quantity. With the anneal and doping unchanged, cooling at 0.1, 1 and 10 K/s leaves \(0.25\), \(3.4\) and \(10.5\times10^{13}\) vacancies per cm\(^3\), and gives \(n=2.95\), \(2.32\) and \(0.90\times10^{14}\) cm\(^{-3}\). In the fastest case the author's value is too high by a factor of 3.3.

The expression \(N_D-2N\) requires \(2N<N_D\). For more vacancies there are too few donor electrons to fill them all twice. The Fermi level then drops to the neighbourhood of the acceptor levels, and the full neutrality equation must be solved.

**When the charges really re-equilibrate**

The correction has its own condition. Let the electron capture rate be \(cn\), with \(c=\sigma v\), where \(\sigma\) is the cross-section and \(v\) the thermal speed. In equilibrium, capture from \(q\) to \(q-1\) balances emission at rate \(e_n\), so \(N_{q-1}e_n=N_qcn\). Inserting the ratio \(N_q/N_{q-1}\) and \(n=N_ce^{-(E_c-E_F)/kT}\), the Fermi level cancels:

\[
e_n=cN_c\frac{g_q}{g_{q-1}}\,e^{-[E_c-\varepsilon(q/q-1)]/kT}.
\]

Here \(E_c\) is the conduction edge and \(N_c\) its effective density of states. For \(\sigma=10^{-15}\) cm\(^2\), taken for simplicity to be the same in every charge state, and \(v=1.85\times10^7\) cm/s, one capture in the neutral layer takes \(1/(cn)=0.23\) μs on average. Starting from the anneal charges, with \(n\) held at its final value, 99% of the vacancies are doubly negative after 2.1 μs. Cross-sections \(10^4\) times smaller lengthen this to 21 ms, still short compared with ordinary cooling and use.

In a depletion region \(n\) is nearly zero, and emission must do the work. At 300 K the first electron leaves a doubly negative vacancy in 0.13 s on average and the second in 0.011 s. The next step, from neutral to positive, takes about \(10^5\) years in this model. At 300 K, thermal electron emission alone therefore leaves the vacancy neutral for the life of the device. This time depends strongly on temperature: with the same cross-section it falls to about 28 years at 350 K and 3.4 hours at 450 K, so in a hot junction held in depletion the vacancy can become positive. Light, hole capture or strong-field emission could also change the charge and are not included.

This sequence is what a capacitance transient in deep-level spectroscopy detects. Once the filled vacancies are depleted, the fixed charge density rises from \(N_D-2N\) to \(N_D\). Since the second electron follows the first about twelve times faster, the two emissions appear nearly as one event. Reading the charge step as one electron per vacancy would double the inferred total.

**Standing of the numbers**

The doping is in the range used for 4H-SiC layers meant to block of order 10 kV, and 2073 K is at the hot end of implant-activation anneals. Carbon-vacancy densities near \(10^{12}\) to \(10^{13}\) cm\(^{-3}\) are a rough guide for as-grown layers, with larger values possible after hot anneals. The levels are rounded, and \(\tau_a\) and \(E_a\) are chosen values. Only the product \(R\tau_a\) enters \(u_0\), so a factor of ten in \(\tau_a\) changes the frozen total as much as a factor of ten in the cooling rate. In a real layer relaxation depends on depth and on the surface, so one \(\tau\) cannot describe the whole profile. If relaxation is diffusion to sinks a distance \(L\) apart, \(\tau\approx L^2/(\pi^2D)\). With \(D=D_0e^{-E_a/kT}\) and an assumed \(D_0=1\) cm\(^2\)/s, \(\tau_a=30\) s means \(L\approx2.4\) μm, while a 100 μm layer with sinks only at its faces would need about \(5\times10^4\) s. The cooling-rate dependence found here therefore applies only where sources and sinks lie a few micrometres apart. Deep in a thick layer without them, the total would barely change at these cooling rates and might not reach \(N_a\) during the anneal.

Of the omissions estimated here, the most serious is the narrowing of the gap at high temperature. Assume a narrowing of 0.7 eV, and compare instant quenches so that cooling does not enter. The total is \(1.2\times10^{14}\) cm\(^{-3}\) without narrowing. It becomes \(1.0\times10^{14}\) if the levels scale with the gap, \(2.6\times10^{13}\) if they follow the conduction edge, and \(2.6\times10^{15}\) if they follow the valence edge. In the last case \(2N>N_D\), and \(n\) at 300 K collapses to \(2.7\times10^8\) cm\(^{-3}\). The absolute total is therefore insecure, and a measured total is the better input where one exists.

The other effects estimated are smaller. Cooling at a constant 1 K/s, instead of linearly in \(1/T\), raises the frozen total by 15%, because the constant rate is faster below \(T_a\). At 450 K, with the total still frozen, \(n\) changes by 0.2%. About 0.1% of donors with an assumed depth of 0.1 eV would be neutral at 300 K, and \(n/N_c\approx10^{-5}\) justifies nondegenerate statistics.

**Required correction**

The author should replace the 300 K equilibrium total by a measured total or one obtained from the thermal history, and then solve neutrality at 300 K with that total fixed. The replacement applies to defects that are immobile and do not react during use. A mobile interstitial, or a complex that still forms or dissociates near room temperature, needs its own comparison of relaxation time with time of use. The numerical output lists the values for all three cooling rates.

## Computed results

```
Gap: 3.25 eV; levels 2+/+, +/0, 0/-, -/2-: [1.7 1.8 2.7 2.6] eV
Degeneracies for charges +2 to -2: [1. 2. 1. 2. 1.]
Nc, Nv at 300 K: 1.70e+19, 2.50e+19 cm^-3
Sites: 4.80e+22 cm^-3; donors: 3.00e+14 cm^-3
Neutral formation H: 4.80 eV; S/k: 5.0
Anneal: 2073 K; kT there: 0.1786 eV
Relaxation time at anneal: 30.0 s; activation: 4.0 eV
Fermi level at anneal: 1.660 eV
Electron density at anneal: 4.218e+16 cm^-3
Neutral vacancies at anneal: 1.525e+13 cm^-3
Total vacancies at anneal: 1.235e+14 cm^-3
Fractions +2 to -2 at anneal: 0.3366 0.5393 0.1234 0.0007 0.0000
Mean charge at anneal: +1.212 e
Effective enthalpy H_eff: 4.625 eV; r: 1.156
Cooling 0.1 K/s: u0 30.860; formula total 2.522e+12 cm^-3
  integrated total 2.499e+12 cm^-3; n at 300 K 2.950e+14 cm^-3
Cooling 1 K/s: u0 3.086; formula total 3.393e+13 cm^-3
  integrated total 3.388e+13 cm^-3; n at 300 K 2.322e+14 cm^-3
Cooling 10 K/s: u0 0.309; formula total 1.051e+14 cm^-3
  integrated total 1.051e+14 cm^-3; n at 300 K 8.987e+13 cm^-3
Effective freezing temperature at 1 K/s: 1974.4 K
Fermi level at 300 K: 2.9604 eV; below Ec: 0.2896 eV
Mean vacancy charge at 300 K: -2.00000 e
n, correct recipe: 2.3224e+14 cm^-3; N_D-2N: 2.3224e+14 cm^-3
n, full equilibrium at 300 K: 3.0000e+14 cm^-3
n, charge also frozen: 3.4105e+14 cm^-3
Full-equilibrium total at 300 K: 10^-45.1 cm^-3
Atomic relaxation at 300 K: 10^58.9 s
Capture cross-section: 1.0e-15 cm^2; mass ratio: 0.40
Thermal velocity at 300 K: 1.847e+07 cm/s
Time to 99% doubly negative in neutral bulk: 2.119 us
Same with cross-section 10000 times smaller: 21.19 ms
Emission time 2- to -, depleted: 1.323e-01 s
Emission time - to 0, depleted: 1.106e-02 s
Emission time 0 to +, depleted: 1.154e+05 years
Linear cooling at 1 K/s, frozen total: 3.895e+13 cm^-3
Electron density at 450 K, total frozen: 2.3275e+14 cm^-3
Neutral donor fraction, depth 0.10 eV: 1.306e-03
Degeneracy measure n/Nc at 300 K: 1.366e-05
Assumed gap narrowing at anneal: 0.70 eV
Instant quench, no narrowing: N 1.235e+14, n 5.294e+13 cm^-3
Instant quench, valence-pinned: N 2.567e+15, n 2.695e+08 cm^-3
Instant quench, gap-scaled: N 1.008e+14, n 9.836e+13 cm^-3
Instant quench, conduction-pinned: N 2.617e+13, n 2.477e+14 cm^-3
```
